# Do Unscreening and Rescreening Cancel When Parametrizations or Density Thresholds Differ?

## Question

I generated a norm-conserving silicon pseudopotential with the Perdew-Zunger (PZ) form of LDA correlation. My crystal code uses Perdew-Wang (PW), and a colleague's uses Vosko-Wilk-Nusair (VWN). All three describe the correlation energy of the same uniform electron gas. The generator subtracts the valence Hartree and exchange-correlation potentials, and the crystal code adds them back. I therefore assumed that the choice of fit drops out, since "LDA is LDA".

Is that right? If not, how far do the levels move, and does a nonlinear core correction remove the problem? The two codes also set the exchange-correlation potential to zero below different densities. Can I ignore that?

## Answer

The choice does not drop out. What is subtracted and what is added back are the same function only if both codes use the same functional, including its treatment of low densities. The two mismatches you describe differ greatly in size, so I treat them separately.

I use atomic units in the algebra, and eV and Å for numbers. The atom is non-relativistic, spin-unpolarized and spherical. The errors of LDA itself are not at issue here.

### What the crystal code actually adds

Let $A$ be the generator's functional and $B$ that of the crystal code. The generator first solves the all-electron atom. Inside a radius $r_c$ it replaces each valence function $u_l=rR_l$ by a nodeless one,

$$u_l=r^{l+1}e^{p(r)},$$

with $p$ an even polynomial. It is joined smoothly at $r_c$ and has the same norm inside $r_c$ as the original. The potential that has this function as a solution at the all-electron energy $\varepsilon_l$ follows from the radial equation,

$$-\tfrac12u''+\Big[\frac{l(l+1)}{2r^2}+V_{\rm ps,l}\Big]u=\varepsilon_l u .$$

Differentiating $u$ twice gives

$$\frac{u''}{u}=\frac{l(l+1)}{r^2}+\frac{2(l+1)}{r}p'+p''+p'^2 .$$

Half of the first term cancels the centrifugal term, which leaves

$$V_{\rm ps,l}=\varepsilon_l+\frac{l+1}{r}p'+\tfrac12\left(p''+p'^2\right).$$

This potential is screened: it contains the effect of the valence electrons of the reference atom. Unscreening removes that part,

$$V_{\rm ion,l}^A=V_{\rm ps,l}^A-V_H[n_v]-V_{xc}^A[n_v+n_{pc}].$$

Here $n_v$ is the pseudo-valence density and $n_{pc}$ the partial core density, which is zero without core correction. At a density $n$ the crystal code builds

$$V_{\rm ion,l}^A+V_H[n]+V_{xc}^B[n+n_{pc}].$$

Adding and subtracting $V_{xc}^A[n+n_{pc}]$ shows that this is the potential of a consistent $A$ calculation at the same density, plus

$$\Delta V[n]=V_{xc}^B[n+n_{pc}]-V_{xc}^A[n+n_{pc}].$$

In the reference atom with $B=A$ we have $\Delta V=0$, and $n=n_v$ restores $V_{\rm ps,l}^A$. The original levels then return. Solved self-consistently for silicon, this closed cycle reproduces the all-electron 3s and 3p levels to $5\times10^{-6}$ eV, which sets the numerical floor for the self-consistent shifts below.

### How different are the fits?

All three use the same exchange potential, so only correlation contributes to $\Delta V$. With $\varepsilon_c$ the correlation energy per electron,

$$v_c=\frac{d(n\varepsilon_c)}{dn}=\varepsilon_c+n\frac{d\varepsilon_c}{dn}.$$

Since $r_s=(3/4\pi n)^{1/3}$, we have $n\,dr_s/dn=-r_s/3$, and hence

$$v_c=\varepsilon_c-\frac{r_s}{3}\frac{d\varepsilon_c}{dr_s}.$$

At 0.20 electrons/Å$^3$ the values are $-1.4086$ eV (PZ), $-1.3998$ eV (PW) and $-1.4028$ eV (VWN). This is close to the mean valence density of diamond-structure silicon with a lattice constant of 5.4 Å, which is $32/5.4^3=0.203$ electrons/Å$^3$. Going from PZ to PW raises the potential there by 0.0087 eV, and at 0.02 electrons/Å$^3$ by 0.0072 eV. Going from PW to VWN changes it by $-0.0030$ eV at the higher density and by $+0.0022$ eV at the lower one. The second difference changes sign, so its effect on a level depends on where the orbital sits.

If $\Delta V$ were a constant $C$, every level would move by $C$, and orbitals and density would stay as they were. Level differences would not notice. Only the variation of $\Delta V$ in space can change them.

### From the potential to the level shift

Let $h$ be the old Hamiltonian with $hu_i=\varepsilon_iu_i$, and let the final self-consistent one be $h+\delta v$ with $(h+\delta v)u_i'=\varepsilon_i'u_i'$. Project the second equation on $u_i$ and use $\langle u_i|h=\varepsilon_i\langle u_i|$:

$$(\varepsilon_i'-\varepsilon_i)\langle u_i|u_i'\rangle=\langle u_i|\delta v|u_i'\rangle .$$

Since $u_i'$ differs from $u_i$ in first order, this becomes

$$\varepsilon_i'-\varepsilon_i=\langle u_i|\delta v|u_i\rangle+O(\delta v^2).$$

The total change $\delta v$ is not $\Delta V$ alone, because the density moves from $n_v$ to $n'$. With $v_{Hxc}^B[n]=V_H[n]+V_{xc}^B[n+n_{pc}]$,

$$\delta v=\Delta V[n_v]+\left(v_{Hxc}^B[n']-v_{Hxc}^B[n_v]\right).$$

The first term gives the bare shift, the second the relaxation. In the output's tables of generator and code pairs, the columns headed "first order" contain the bare shift only. Both are of first order in the mismatch, so relaxation may not be dropped just because the mismatch is small.

For the 3s level with a PZ ion in a PW code, without core correction, the bare shift is 0.0076 eV. The self-consistent shift is 0.0060 eV, so relaxation contributes $0.0060-0.0076=-0.0016$ eV. For a PW ion in a VWN code the bare 3p shift is $-0.0012$ eV, but the final one is $+0.0005$ eV: relaxation reverses the sign. In all these runs the expectation value of the full $\delta v$ was tested against the eigenvalue change and agreed within $5\times10^{-5}$ eV.

### An error relative to what?

A mixed calculation can be compared with two different targets. One is the all-electron atom in $A$, whose levels the ion was built to reproduce. The other is the all-electron atom in $B$, the functional that the valence electrons now feel. The table gives 3s shifts in eV, relative to the all-electron level in $A$.

| ion → code | no core | partial core | all-electron $B-A$ |
|---|---:|---:|---:|
| PZ → PW | 0.0060 | 0.0053 | 0.0053 |
| PZ → VWN | 0.0057 | 0.0047 | 0.0048 |
| PW → VWN | −0.0004 | −0.0006 | −0.0006 |

The first two columns are the failure of the cancellation. The last column is the change that a complete switch of functional would cause. Most of the mixed shift is therefore the genuine difference between the functionals. For PZ → PW without core correction, the 3s level misses its $A$ value by 0.0060 eV but its $B$ value by only 0.0007 eV. For 3p the two numbers are 0.0060 eV and 0.0001 eV.

The remaining distance from $B$ belongs to the ion. An ion generated with $B$ would return the $B$ levels in a $B$ code, and the mixed calculation differs from that one only through $V_{\rm ion}^A-V_{\rm ion}^B$ and, with a core correction, through a slightly different partial core.

### What the core correction does

The partial core used here equals the true core density beyond 0.65 Å. Further in, its logarithm is an even polynomial matched in value and two derivatives. It does not make the mixed shift vanish, nor should it: $\Delta V$ is still there, evaluated at $n+n_{pc}$ instead of $n$.

It does bring the mixed result closer to the all-electron $B$ atom. Over the three pairs, the largest 3s distance from $B$ falls from 0.0009 eV to 0.0001 eV. Pseudization is not the cause, since the pseudo-orbitals and $V_{\rm ps}$ are the same with and without the partial core. Before any density relaxes, changing $A$ to $B$ in the all-electron atom adds $\Delta V$ at the full density of core plus valence. Beyond all pseudization radii $n_v+n_{pc}$ equals this density, whereas without a partial core $\Delta V$ is evaluated at $n_v$ alone. It is plausible that this accounts for the improvement, but the contribution of the inner region, where the densities differ, was not tested separately.

The correction can also make a level difference move more relative to $A$. For PZ → VWN the 3p–3s separation changes by $0.0065-0.0057=0.0008$ eV without core correction and by $0.0064-0.0047=0.0017$ eV with it. The all-electron change is 0.0016 eV, so the larger change is the better one.

### Can I subtract one constant?

Only in part. Take the PZ ion without core correction and remove one 3p electron, giving the configuration 3s²3p¹. Replacing PZ by PW in the code now moves 3s and 3p by 0.0072 and 0.0070 eV, against 0.0060 eV for both in the neutral atom. A constant taken from the neutral atom leaves about 0.001 eV in the ion. The mismatch follows the density, so it need not be the same in another environment.

These are small numbers, and for many purposes they are harmless. They matter when levels are compared at the scale of 0.001 eV, or when two codes are being checked against each other.

A confusion of names is far worse. VWN also denotes a fit to correlation energies from the random-phase approximation (RPA). With an ion made from the electron-gas fit and a code using the RPA fit, 3s and 3p move by $-0.450$ and $-0.438$ eV. Their separation changes by 0.012 eV. The label "VWN" alone is not enough to identify the functional.

### A threshold in the crystal code only

Now let both codes use PW, without core correction. Suppose the crystal code sets $V_{xc}=0$ where $n<n_t$, which in the atom means $r>r_t$. The missing potential is negative, so the perturbation is $-V_{xc}>0$ outside $r_t$, and to first order at fixed density

$$\delta\varepsilon_i=-\int_{r_t}^{\infty}u_i^2\,V_{xc}\,dr>0 .$$

Diagonalization at fixed density gives the 3p shifts below. They leave out relaxation, which is again of first order and in a self-consistent atom makes them several times larger, up to about ten times at the lowest threshold. Read them as the bare effect, not as the final error:

- $n_t=10^{-3}$ electrons/Å$^3$, $r_t=3.06$ Å: 0.033 eV;
- $n_t=10^{-5}$ electrons/Å$^3$, $r_t=4.84$ Å: $2.4\times10^{-4}$ eV;
- $n_t=10^{-7}$ electrons/Å$^3$, $r_t=6.72$ Å: $1.1\times10^{-6}$ eV.

The first-order value for the coarsest threshold is 0.038 eV, above the direct result. That is the expected side. The first-order value is the expectation value of the new Hamiltonian in the old orbital, minus the old energy, and the lowest eigenvalue of given $l$ cannot lie above such an expectation value.

The rapid decrease follows from the tail. At low density exchange varies as $n^{1/3}$, and the leading correlation term of these fits varies as $1/r_s$, which is also $n^{1/3}$. The outermost orbital dominates the density, so $u_{3p}^2\propto r^2n$, and the integrand varies as $r^2n^{4/3}$. Lowering $n_t$ by 100 should reduce the fixed-density shift by roughly $100^{4/3}=464$, divided by the growth of $r_t^2$. Between the last two thresholds this estimate is $464/(6.72/4.84)^2\approx240$, and the computed ratio is about 210.

In a bulk crystal whose density stays above $n_t$ everywhere, this threshold does nothing. It can act at surfaces, in large pores and around isolated molecules.

### A threshold in the unscreening step only

This case looks equally innocent in the atom but is not so in a crystal. Consider radii beyond every $r_c$, where the core density is negligible. There the pseudo-valence density equals the all-electron one, and norm conservation makes the enclosed valence charges equal. The two valence Hartree potentials therefore agree. With $Z_c$ core electrons and $Z_v=Z-Z_c$,

$$V_{\rm ps}-V_H[n_v]=-\frac{Z}{r}+\frac{Z_c}{r}+V_{xc}[n_v]=-\frac{Z_v}{r}+V_{xc}[n_v].$$

Complete unscreening subtracts the last term and leaves $-Z_v/r$. If the unscreening routine sets $V_{xc}$ to zero below $n_t$, nothing is subtracted beyond $r_t$, and the ion keeps a false tail:

$$V_{\rm ion}=-\frac{Z_v}{r}+V_{xc}[n_v(r)],\qquad r>r_t .$$

In the isolated atom, a code without threshold then counts $V_{xc}$ twice in the tail. At fixed density the first-order shift is the previous one with opposite sign, about $-2.5\times10^{-4}$ eV for 3p at $n_t=10^{-5}$ electrons/Å$^3$. At $n_t=10^{-7}$ electrons/Å$^3$ it is only about $-1.1\times10^{-6}$ eV. Relaxation enlarges this to the order of $10^{-5}$ eV, which an atomic test read to $10^{-4}$ eV would still not reveal.

In the crystal, however, the tail of each ion extends over other atoms, where there are many electrons. It is also long. The density falls as $e^{-2\kappa r}$, apart from powers of $r$, with $\kappa=\sqrt{-2\varepsilon_{3p}}$, so the tail falls only as $e^{-2\kappa r/3}$. For $\varepsilon_{3p}=-4.17$ eV the decay length $3/(2\kappa)$ is about 1.4 Å, and the factor $r^2$ in the volume element makes the contribution of successive shells fall more slowly still.

Let $\Omega$ be the volume per atom. Averaging the sum of all tails over a cell is the same as integrating one tail over all space and dividing by $\Omega$, because the translated cells fill space once:

$$\overline V_{\rm tail}=\frac{C}{\Omega},\qquad C=4\pi\int_{r_t}^{\infty}r^2V_{xc}[n_v(r)]\,dr<0 .$$

For the diamond lattice with $a=5.4$ Å the mean is $-33$, $-16$ and $-6.4$ eV for the three thresholds. Explicit sums over lattice sites, sampled at 125 points of the cell, agree within 2%. Even the finest threshold, whose bare effect on the atomic 3p level is about $10^{-6}$ eV, gives $-6.4$ eV here.

Most of this is a rigid shift, which band differences do not show. The rest is not negligible: its standard deviation over the cell is roughly 0.2 to 0.4 eV at the finest threshold and more than 2 eV at the coarsest. The 125 sampled points are too few to give it more precisely. These are bare potentials of superposed atomic tails. In a self-consistent crystal the electrons would screen the non-uniform part, which I have not computed.

The rigid part still enters the total energy. For a nearly uniform valence density, the energy per atom and the corresponding pressure are

$$E_{\rm tail}\simeq\frac{Z_vC}{\Omega},\qquad P_{\rm tail}=-\frac{dE_{\rm tail}}{d\Omega}=\frac{Z_vC}{\Omega^2}<0 .$$

At the finest threshold $E_{\rm tail}\simeq4\times(-6.4)\approx-26$ eV per atom. In this uniform-density estimate, expanding the volume by 1% raises it by about 0.25 eV, so the false tail favours a smaller volume.

Equal thresholds in the two codes do not cure this. In the reference atom the omitted terms match and $V_{\rm ps}$ is recovered. In the crystal, the tail of one ion lies where the total density is above the threshold, so the code includes the full $V_{xc}$ of the crystal and the false tail remains as well.

### What to do

Use the same functional in both codes, identified by its exact variant and not just by "LDA" or "VWN". Check this by recomputing the reference atom: with matching functionals its valence levels must return to within numerical error.

Then check the ionic potential separately, since at a low threshold the atomic levels are almost blind to a false tail. Beyond the core and all pseudization radii, $rV_{\rm ion}$ should equal $-Z_v$. If it does not, unscreen without a threshold, or replace the potential by $-Z_v/r$ in that region, which the derivation above justifies. The numerical output below lists all generator and code pairs, with and without partial core.

## Table of computed values

```
Radii s, p, partial core (angstrom): 1.00 1.10 0.65
Correlation potential (eV), order PZ PW VWN
  n = 0.20 per A^3: -1.40858 -1.39984 -1.40284
  n = 0.02 per A^3: -0.98939 -0.98223 -0.98005
All-electron levels 3s, 3p (eV)
  PZ : -10.83867 -4.17765
  PW : -10.83333 -4.17178
  VWN: -10.83391 -4.17130
Largest level error, same functional (eV): 5.0e-06
Partial core: no. Columns in eV:
  shift 3s, 3p | first order 3s, 3p | minus all-el. B 3s, 3p
  ion PZ  code PW :  0.00601  0.00595 |  0.00756  0.00728 |  0.00067  0.00007
  ion PZ  code VWN:  0.00565  0.00645 |  0.00500  0.00606 |  0.00089  0.00010
  ion PW  code PZ : -0.00602 -0.00595 | -0.00756 -0.00728 | -0.00068 -0.00007
  ion PW  code VWN: -0.00037  0.00051 | -0.00256 -0.00122 |  0.00021  0.00003
  ion VWN code PZ : -0.00565 -0.00645 | -0.00500 -0.00606 | -0.00089 -0.00010
  ion VWN code PW :  0.00036 -0.00050 |  0.00256  0.00122 | -0.00022 -0.00003
Partial core: yes. Columns in eV:
  shift 3s, 3p | first order 3s, 3p | minus all-el. B 3s, 3p
  ion PZ  code PW :  0.00525  0.00589 |  0.00521  0.00609 | -0.00009  0.00002
  ion PZ  code VWN:  0.00466  0.00639 |  0.00191  0.00449 | -0.00010  0.00004
  ion PW  code PZ : -0.00526 -0.00589 | -0.00521 -0.00608 |  0.00008 -0.00002
  ion PW  code VWN: -0.00060  0.00050 | -0.00330 -0.00159 | -0.00001  0.00002
  ion VWN code PZ : -0.00467 -0.00639 | -0.00190 -0.00449 |  0.00009 -0.00004
  ion VWN code PW :  0.00059 -0.00049 |  0.00331  0.00159 |  0.00000 -0.00002
Si+ ion, ion PZ code PW, shift 3s, 3p (eV): 0.00722 0.00704
Ion VWN, code VWN-RPA, shift 3s, 3p (eV): -0.4500 -0.4384
Diamond lattice constant (angstrom): 5.40
Threshold 1e-03 per A^3, radius 3.055 angstrom
  code only: 3p shift, first order (eV): 3.312e-02 3.773e-02
  unscreening only: crystal mean, lattice sum, spread (eV):
    -33.4139 -33.8592 2.5809
Threshold 1e-05 per A^3, radius 4.843 angstrom
  code only: 3p shift, first order (eV): 2.403e-04 2.495e-04
  unscreening only: crystal mean, lattice sum, spread (eV):
    -16.1174 -16.3167 1.3353
Threshold 1e-07 per A^3, radius 6.722 angstrom
  code only: 3p shift, first order (eV): 1.127e-06 1.141e-06
  unscreening only: crystal mean, lattice sum, spread (eV):
    -6.4179 -6.4002 0.4145
```
